# Equal Peaks of Conductance and Capacitance Slope in MOS Inversion, part 2

A MOS capacitor is biased in inversion and a small gate signal $v$, varying as $e^{+i\omega t}$ with $\omega=2\pi f$, is added. All charges, capacitances and conductances are per gate area. The measured admittance $Y=G+i\omega C$ gives two curves, $L=G/\omega$ and $D=-dC/d\ln\omega$, whose peaks are compared.

The oxide capacitance $C_{ox}$ joins gate and surface, the depletion capacitance $C_D$ surface and bulk, the inversion-layer capacitance $C_I$ surface and minority node, and the supply conductance $G_s$ minority node and bulk; $S=C_{ox}+C_D+C_I$. Section 1 proved that, if $G_s$ is independent of frequency and all other charges follow without delay,

$$\omega_m=\frac1\tau=\frac{S\,G_s}{C_I(C_{ox}+C_D)},\qquad
L(\omega_m)=D(\omega_m)=\frac{\Delta C}{2},$$

$$\Delta C=\frac{C_{ox}^2C_I}{S(C_{ox}+C_D)},\qquad
C_{hf}=\frac{C_{ox}C_D}{C_{ox}+C_D}.$$

With $x=\ln(\omega\tau)$, $L=\frac{\Delta C}{2}\operatorname{sech}x$ and $D=\frac{\Delta C}{2}\operatorname{sech}^2x$; their areas over $\ln\omega$ are $\frac{\pi}{2}\Delta C$ and $\Delta C$. The low-frequency capacitance is $C_{lf}=C_{hf}+\Delta C$. The minority quasi-Fermi signal is

$$u=-\frac{i\omega K_{12}}{G_s+i\omega K_{22}}\,v,\quad
K_{12}=-\frac{C_{ox}C_I}{S},\quad
K_{22}=\frac{C_I(C_{ox}+C_D)}{S}.$$

For isolated parallel patches with a small spread of variance $\sigma^2$ in $\ln\tau$,

$$\frac{\max D}{\max L}\approx1-\frac{\sigma^2}{2}.$$

A Gaussian spread with $\sigma=0.5$ gave 0.916.

The semiconductor is n-type, with doping $N$, intrinsic density $n_i$, permittivity $\varepsilon_s$, generation lifetime $\tau_g$ and $V_t=k_BT/q$. For centres at the intrinsic Fermi level the net recombination rate is

$$U=\frac{np-n_i^2}{\tau_g(n+p+2n_i)}.$$

With $n=n_ie^{\eta}$, integration over depth gives

$$G_s=\frac{q}{u}\int U\,dx=\frac{qn_i}{2V_t\tau_g}\int\frac{dx}{1+\cosh\eta},
\qquad G_s\approx\frac{qn_i}{\tau_gE_i}.$$

Here $E_i=\sqrt{2qN\phi_B/\varepsilon_s}$ is the field where $n=p$, and $\phi_B=V_t\ln(N/n_i)$. The field's variation adds a relative correction $\tfrac38(V_t/\phi_B)^2\langle\eta^2\rangle$, with $\langle\eta^2\rangle=\pi^2/3$.

The depletion width is $W$. Holes of sheet density $p_s$ are treated as a sheet at mean depth $z$, in one subband with $g$ states per area and energy:

$$\frac1{C_I}=\frac1{C_{dos}}+\frac{z}{\varepsilon_s},\qquad
C_{dos}=qg\left(1-e^{-p_s/(gV_t)}\right).$$

This sheet model overstates the second term.

### Worked example

The example is n-type In$_{0.53}$Ga$_{0.47}$As with 8 nm of Al$_2$O$_3$ at 300 K. The inputs are rough typical values: relative permittivities 13.9 and 9.0, $N=2\times10^{16}$ cm$^{-3}$, $n_i=7\times10^{11}$ cm$^{-3}$, $\tau_g=1$ ns, $p_s=5\times10^{12}$ cm$^{-2}$, $z=2$ nm and a hole mass of 0.45 free-electron masses.

The thermal voltage is 25.85 mV, which gives $\phi_B=0.265$ V. The band bending is set to $2\phi_B=0.531$ V, so $W=\sqrt{4\varepsilon_s\phi_B/(qN)}=202$ nm. The capacitances are $C_{ox}=0.996$ and $C_D=0.0610$ µF/cm$^2$. For the inversion layer,

$$C_I=\left(\frac1{19.35}+\frac1{6.154}\right)^{-1}=4.67\ \text{µF/cm}^2.$$

A single subband with the bulk heavy-hole mass is a simplification. Confinement mixes heavy and light holes, and the in-plane mass near the subband edge is much lighter. A four-band Luttinger estimate ($\gamma_1=11.0$, $\gamma_2=4.2$, $\gamma_3=4.8$) in a triangular well at the mean field $q(NW+p_s/2)/\varepsilon_s=0.38$ MV/cm gives $C_{dos}\approx23$ µF/cm$^2$ and $z\approx2.6$ nm, hence $C_I\approx3.9$ µF/cm$^2$ in the sheet model. This would raise the peak frequency found below by about 4% and lower the peak height by about as much. The estimate depends on the field chosen for the well: between 0.28 and 0.70 MV/cm, $C_I$ runs from 3.5 to 4.7 µF/cm$^2$, and the shift from about 6% to zero.

The sheet model errs the other way. A self-consistent solution of the Schrödinger and Poisson equations for one subband of mass 0.45 gives $z\approx2.3$ nm and $C_I\approx6.0$ µF/cm$^2$, which would lower the peak frequency by about 4% and raise the height by about 4%. With four subbands of the same mass $z$ grows to about 2.9 nm, and with ten to about 3.0 nm, while $C_I$ stays near 6 µF/cm$^2$. The value 4.67 µF/cm$^2$ is kept below as a round estimate between these two.

The choice $2\phi_B$ is an approximation. The mean hole density $p_s/z=2.5\times10^{19}$ cm$^{-3}$ exceeds $N$ by a factor of 1250, which in Boltzmann statistics needs about $V_t\ln1250=0.18$ V of further bending. If all of it widened the depletion layer, $C_D$ would fall by about 14% and $\Delta C$ would rise by about 1%. The holes are in fact confined and degenerate. The self-consistent solution with ten subbands puts the Fermi level about 0.16 eV below the valence-band edge at the interface, a further bending of about 0.31 V. Most of it drops across the inversion layer; about 0.12 V widens the depletion layer and lowers $C_D$ by about 10%. The field $E_i$ does not depend on the total bending in this approximation.

With $E_i=0.0372$ MV/cm the short formula gives $G_s=3.02$ mS/cm$^2$. Integrating the linearized rate over the whole depletion layer gives 3.06 mS/cm$^2$, which is 1.3% more. The correction derived above is $\tfrac38(0.02585/0.2652)^2(3.29)=1.2\%$ and accounts for most of the difference. Both values use the depletion approximation for the field. The full Poisson equation with Boltzmann carriers lowers the field at $n=p$ to 0.0353 MV/cm and gives $G_s=3.23$ mS/cm$^2$, so the short formula is about 7% low.

With $S=0.996+0.061+4.669=5.726$ µF/cm$^2$,

$$\Delta C=\frac{0.9961^2\times4.669}{5.726\times1.0571}=0.765\ \text{µF/cm}^2,$$

$$\tau=\frac{4.669\times1.0571}{5.726\times3018}\ \text{s}=286\ \text{µs}.$$

In the second line $G_s$ is in µS/cm$^2$, so the microfarads cancel. The predicted peak is at $\omega_m=3501$ rad/s, or 557 Hz, with height $\Delta C/2=0.383$ µF/cm$^2$. The nodal equations of the circuit were also solved directly and $C$ was differentiated numerically. Both maxima were found at 557.23 Hz with height 0.38268 µF/cm$^2$. These digits show the agreement of the two curves; the rough inputs do not support them as predictions for a device.

A point off the peak shows how the curves part. At $\omega=3\omega_m$ the factor $1+\omega^2\tau^2$ is 10, so $L=0.7654\times3/10=0.230$ and $D=2\times0.7654\times9/100=0.138$ µF/cm$^2$.

### What a finite inversion capacitance changes

For infinite $C_I$ the same device would peak at 454 Hz with height 0.469 µF/cm$^2$. The finite value multiplies the height by $C_I/S=0.815$ and divides the frequency by the same number. Using the ideal formulas would thus misjudge both quantities by about a fifth, although the two heights remain equal.

The product of height and frequency is free of this error:

$$\frac{\Delta C}{\tau}=G_s\left(\frac{C_{ox}}{C_{ox}+C_D}\right)^2.$$

From the series formula, $C_{hf}/C_{ox}=C_D/(C_{ox}+C_D)$, so the bracket equals $1-C_{hf}/C_{ox}$. If $H$ is the common peak height,

$$G_s=\frac{2H\omega_m}{(1-C_{hf}/C_{ox})^2}.$$

For the example, $2\times0.3827\times3501/(1-0.0575/0.9961)^2$ gives 3.02 mS/cm$^2$, the value put in. The formula needs $C_{ox}$ from a separate determination. The low-frequency capacitance in inversion is 0.823 µF/cm$^2$ here, 17% below $C_{ox}$, and is not a substitute.

### Effects that move the common peak

Some neglected effects change $G_s$ or a capacitance and leave one time constant. They shift the peak but do not separate the heights.

*Field-enhanced generation.* A carrier can be excited thermally part of the way to the band edge and tunnel through the remaining barrier. If the remaining energy is $yk_BT$, the thermal factor gains $e^y$ and the triangular barrier costs $e^{-ay^{3/2}}$. Assume the same attempt rate per unit energy at all energies. Escape above the band edge, where there is no barrier, then contributes $\int_0^\infty e^{-\epsilon}d\epsilon=1$, with $\epsilon$ the energy above the edge in units of $k_BT$. Escape below the edge adds the tunnelling part, so the rate is multiplied by

$$1+\int_0^{E_g/2k_BT}e^{\,y-ay^{3/2}}dy,\qquad
a=\frac{4\sqrt{2m}\,(k_BT)^{3/2}}{3q\hbar E_i}.$$

For a tunnelling mass of 0.043 free-electron masses, used for both carriers, and a gap $E_g=0.74$ eV, the factor is 2.19. This is the largest shift found here. If the 1 ns is a zero-field lifetime, the peak moves to about 1.2 kHz. If it is an effective lifetime at the operating field, the factor is already included.

*Energy of the centres.* If the centres lie $\delta\,k_BT$ away from the intrinsic Fermi level, $2n_i$ in the denominator of $U$ becomes $2n_i\cosh\delta$, and the integral for $G_s$ is multiplied by $\delta/\sinh\delta$. In this material the intrinsic level is not at midgap, because the electron mass is much smaller than the hole mass. With masses of 0.043 and 0.45 the distance is $\delta=\tfrac34\ln(0.45/0.043)=1.76$. Centres exactly at midgap would therefore give 0.62 of the stated $G_s$ and a peak near 350 Hz.

*Temperature.* With $n_i\propto T^{3/2}e^{-E_g/2k_BT}$, and with the gap, lifetime, field and capacitances held fixed, $\omega_m$ rises by $3/(2T)+E_g/(2k_BT^2)$, or 5.3% per kelvin. The gap in fact shrinks by roughly 0.3 meV per kelvin, which raises the drift to about 6% per kelvin. A drift during a slow frequency sweep distorts both curves, so the temperature should be stable to well below one kelvin.

*Fast interface traps.* Traps that exchange holes with the inversion layer add $C_{it}=qD_{it}$ in parallel with $C_I$, where $D_{it}$ is their density per area and eV. For $D_{it}=5\times10^{12}$ cm$^{-2}$eV$^{-1}$ this is 0.80 µF/cm$^2$. At the hole density of the example the Fermi level lies inside the valence band at the interface, so $D_{it}$ means the density at that energy and not a value from the gap. With a capture cross-section of $10^{-16}$ cm$^2$ and a thermal speed of $10^7$ cm/s, the capture time at the mean hole density is 40 ps. That is negligible beside 286 µs, so the traps act as a capacitor. The peak moves to 542 Hz and 0.393 µF/cm$^2$, a change of about 3% in each.

*Diffusion from the bulk.* An excess $(n_i^2/N)(u/V_t)$ of holes at the edge of the depletion layer decays over the diffusion length $\sqrt{D_p\tau_g}$, where $D_p$ is the hole diffusion coefficient. The resulting current gives a parallel conductance

$$G_{diff}=\frac{qn_i^2}{NV_t}\sqrt{\frac{D_p}{\tau_g}}.$$

For $D_p=8$ cm$^2$/s it is 0.45% of $G_s$. It is constant in the measured range because $\omega_m\tau_g=3.5\times10^{-6}$. If diffusion dominated and $\omega\tau_g$ approached one, the supply would depend on frequency and the theorem would not apply.

*Delay of the generation centres.* At $n=p=n_i$ the occupancy of a centre relaxes at the rate $4n_ic$, where $c$ is the capture coefficient and $\tau_g=1/(cN_t)$ for a density $N_t$. The delay is $\tau_gN_t/(4n_i)$. For $N_t=10^{15}$ cm$^{-3}$ it is 0.13% of $\tau$, but with $\tau_g=1$ ns and a thermal speed of $10^7$ cm/s this density requires a large capture cross-section of $10^{-13}$ cm$^2$. A cross-section of $10^{-14}$ cm$^2$ requires ten times more centres and gives a delay of 1.3%. The steady-state generation rate is adequate in both cases. In the second case, however, the centres are half as numerous as the dopants; if they are acceptor-like they compensate the doping and change $E_i$, which is not included here. At $10^{-15}$ cm$^2$ the delay would be 13% and the centres would outnumber the dopants, which is outside this model.

### Effects that separate the heights

*Border traps.* Traps inside the oxide can have a wide, flat distribution of $\ln\tau$. Let their capacitance be $s$ per unit of $\ln\tau$. From the areas of $\operatorname{sech}^2$ and $\operatorname{sech}$, they add $s$ to $D$ and $\pi s/2$ to $L$. A drop of the capacitance $C$ by 2% of $C_{ox}$ per decade of frequency means $s=0.02\times0.996/2.303=0.0087$ µF/cm$^2$. Traps that take holes from the inversion layer are themselves supplied through $G_s$, so their response does not strictly add to that of the minority charge. As a rough estimate, simple addition gives

$$\frac{\max D}{\max L}=\frac{0.3827+0.0087}{0.3827+0.0136}=0.988.$$

If the traps are placed in the circuit and supplied through $G_s$, with the same slope on the low-frequency side, the ratio is about 0.985, so simple addition understates the deficit.

*Lifetime spread.* For isolated patches and small spreads, a height deficit $\delta=1-\max D/\max L$ corresponds to $\sigma\approx\sqrt{2\delta}$. The border-trap deficit above would imitate $\sigma\approx0.16$, so a small deficit does not identify its cause.

Patches under one gate are not isolated, because the inversion layer is a conducting sheet. With hole mobility $\mu_p$ its sheet conductance is $qp_s\mu_p$, and near the peak it equalises the minority potential over a distance of about $\sqrt{qp_s\mu_p/G_s}$. For $\mu_p=100$ cm$^2$/(V s) this is 1.6 mm in the example. Under a much narrower gate the supply conductances average, and one time constant remains. For $\sigma=0.5$, with the lifetime graded across the gate, the computed height ratio is above 0.999 for a width of 1 mm and 0.93 for a width of 1 cm.

*Leakage and series resistance.* A leakage conductance of $10^{-7}$ S/cm$^2$ between gate and inversion layer, together with a series resistance of 5 m$\Omega$ cm$^2$, lowers the height ratio by $7.5\times10^{-5}$. Leakage adds about $G_{leak}/\omega$ to $L$ and so matters first at low frequency. In the example this term equals the low-frequency tail $\Delta C\,\omega\tau$ near 3 Hz. A series resistance $r$ adds about $r\omega C_{hf}^2$ at high frequency, which equals the tail $\Delta C/(\omega\tau)$ near 2 MHz.

### Comparison with real devices

The inputs lie in the range of research capacitors made from these materials, but the lifetime and the trap densities vary strongly with growth and surface treatment. A lifetime shorter by ten at fixed doping raises the model's peak frequency by ten, to about 5.6 kHz. The peak frequency is therefore an order-of-magnitude estimate, while the equality of heights does not depend on these values. Border traps break the assumption of a single time constant in real devices; the rough estimates above put the height ratio between 0.98 and 0.99. Non-uniform lifetimes break it only if they vary over distances that are not small compared with the equalisation length of about 1.6 mm. The ratio 0.92 found in Section 1 is for isolated patches and does not apply to a gate a fraction of a millimetre wide. The oxide field is 1.09 MV/cm, well below the rough breakdown level of several MV/cm for good films of this oxide.

### Procedure for measured data

1. Choose a small signal. At frequency $\omega$ the elimination in Section 1 gives $|u|=\dfrac{C_{ox}}{C_{ox}+C_D}\,\dfrac{\omega\tau}{\sqrt{1+\omega^2\tau^2}}\,|v|$, which is $0.67|v|$ at the example's peak. Linear generation needs $|u|\ll V_t$, so a gate amplitude of a few millivolts is suitable at 300 K.

2. Subtract a known series resistance from $1/Y$, convert back to parallel form, and express the result per area.

3. Sweep at least a decade on each side of the peak with equal steps $h$ in $\ln\omega$. Since $C=C_{hf}+\Delta C/2-(\Delta C/2)\tanh x$, a central difference at the peak gives
$$\frac{C(-h)-C(h)}{2h}=\frac{\Delta C}{2}\,\frac{\tanh h}{h}.$$
With ten points per decade $h=0.230$ and the factor is 0.983. Divide by it before comparing heights; otherwise a deficit of 1.7% appears where there is none.

4. Allow for the grid. The true peak can lie up to $h/2$ from a measured point. At that offset $D$ is low by about 1.3% and $L$ by about 0.7%. Fitting a parabola in $\ln\omega$ through the top points reduces this error.

5. Compare the heights first, then the frequencies, then $D=2L^2/\Delta C$ over the full range. If the heights agree within the measurement error $\delta$, a small lifetime spread between isolated patches is limited to roughly $\sqrt{2\delta}$, provided that leakage and series resistance are negligible. For $\delta=2\%$ this is 0.2 in $\ln\tau$. The bound holds only for a narrow, single-humped spread. A small patch with a distant time constant escapes it: 10% of the area with 30 times the supply conductance gives $\sigma=1.0$ but a height deficit of only 0.7%. Such a patch shows up only in the comparison over the full frequency range. Equal heights do not exclude lifetime variations within a gate much narrower than the equalisation length; the measured $G_s$ is then an average over the gate area.

6. If all three comparisons hold, obtain $G_s$ from the common height and frequency, and then $\tau_g=qn_i/(G_sE_i)$. This lifetime includes any field enhancement and inherits the full relative error of $n_i$. It also assumes centres at the intrinsic Fermi level; for centres elsewhere it is too long by the factor $\sinh\delta/\delta$ given above.

The remaining values of both curves are listed in the numerical output.

## Calculated quantities

```
random networks: 20, largest ln(w) gap 1.2e-06, height gap 3.3e-07
temperature 300 K, thermal voltage 25.85 mV
oxide 8 nm, permittivity 9.0; semiconductor permittivity 13.9
doping 2.0e+16 cm-3, n_i 7.0e+11 cm-3, gap 0.74 eV
lifetime 1.0 ns, hole sheet density 5.0e+12 cm-2
hole centroid 2.0 nm, hole mass 0.45 m0
phi_B 0.2652 V, band bending 0.5305 V, W 201.9 nm
C_ox 0.9961 uF/cm2, C_D 0.0610 uF/cm2
C_I 4.669 uF/cm2 from states 19.35 and centroid 6.154 uF/cm2
field where n = p: 0.0372 MV/cm
G_s formula 3.0177 mS/cm2, integrated 3.0578 mS/cm2
C_lf 0.8228 uF/cm2, C_hf 0.0575 uF/cm2, difference 0.7654 uF/cm2
tau 285.62 us, w_m 3501.2 rad/s, f_m 557.23 Hz
G/w peak: 557.23 Hz, 0.38268 uF/cm2
-dC/dln(w) peak: 557.23 Hz, 0.38268 uF/cm2
full widths: G/w 1.1439, -dC/dln(w) 0.7656 decades
f/f_m, f (Hz), C, G/w, -dC/dln(w) (uF/cm2):
    0.1     55.72 0.8152 0.0758 0.0150
    0.3    167.17 0.7596 0.2107 0.1160
    1.0    557.23 0.4401 0.3827 0.3827
    3.0   1671.68 0.1340 0.2296 0.1378
   10.0   5572.25 0.0650 0.0758 0.0150
infinite C_I: peak 454.36 Hz, 0.4693 uF/cm2
10 points per decade: derivative peak times 0.9827
lifetime spread 0.5 in ln: peak frequency ratio 1.0000, height ratio 0.9164
two patches, area 0.3 with G_s x 5: frequency ratio 0.8944, height ratio 0.9059
border traps 2 % of C_ox per decade: height ratio 0.9875
interface traps 5.0e+12 /(eV cm2): C_it 0.801 uF/cm2
  cross-section 1e-16 cm2, thermal speed 1e+07 cm/s
  capture time 40.0 ps; peak 542.16 Hz, 0.3933 uF/cm2
leakage 1e-07 S/cm2 and series 5 mohm cm2: 1 - height ratio 7.5e-05
diffusion supply / G_s 0.00450 (D 8 cm2/s)
generation-centre delay / tau 0.00125 (density 1e+15 cm-3)
field-enhanced generation: rate and peak frequency x 2.19 (mass 0.043 m0)
temperature drift of peak frequency 5.27 % per K
oxide field 1.086 MV/cm
```
